# Drain Efficiency and Conduction Angle with Shorted Harmonics: test program

```python
"""Ideal drain efficiency of a tuned amplifier with shorted harmonics.

Result under test: for conduction angle alpha = 2 x (radians),
  eta = (2 x - sin 2x) / (4 (sin x - x cos x)),
which is 1/2 in class A (x = pi) and pi/4 in class B (x = pi/2).
x: half conduction angle; theta: phase of the fundamental;
I0, I1: dc current and fundamental amplitude; Vdd: supply voltage.
The drain current is a clipped linear response to a cosine gate drive.
Device parameters are rough typical values for a 1 mm GaN transistor.
"""
import numpy as np
import sympy as sp
from scipy.constants import zero_Celsius
from scipy.optimize import brentq, minimize_scalar

# Device and circuit parameters (SI units)
supply = 28.0             # V
peak_current = 1.0        # A
knee = 4.0                # V, at peak current
transconductance = 0.25   # S
threshold = -3.0          # V
frequency = 3.5e9         # Hz
breakdown = 150.0         # V, drain to gate
thermal_resistance = 12.0 # K/W
current_loss = 0.002      # fractional current loss per K
base_temperature = zero_Celsius + 85.0
gain_class_a_db = 16.0
turn_on_width = 0.2       # V, smoothing of the transfer curve
load_q = 5.0
knee_increase = 2.0       # V, from trapping
matching_loss_db = 0.3
output_capacitance = 0.3e-12  # F

samples = 2**16
theta = -np.pi + (np.arange(samples) + 0.5) * 2 * np.pi / samples


def gate_amplitude(x):
    return peak_current / (transconductance * (1 - np.cos(x)))


def gate_voltage(x, drive=1.0):
    amplitude = gate_amplitude(x)
    return threshold - amplitude * np.cos(x) + drive * amplitude * np.cos(theta)


def drain_current(x, drive=1.0):
    overdrive = gate_voltage(x, drive) - threshold
    return transconductance * np.maximum(overdrive, 0.0)


def sampled_components(current):
    return np.mean(current), 2 * np.mean(current * np.cos(theta))


def dc_formula(x):
    return peak_current * (np.sin(x) - x * np.cos(x)) / (np.pi * (1 - np.cos(x)))


def fundamental_formula(x):
    return peak_current * (2*x - np.sin(2*x)) / (2*np.pi * (1 - np.cos(x)))


def efficiency_formula(x):
    return (2*x - np.sin(2*x)) / (4 * (np.sin(x) - x * np.cos(x)))


def sampled_efficiency(x):
    current = drain_current(x)
    return np.mean(current * np.cos(theta)) / np.mean(current)


def tank_voltage(current, resistance, quality):
    """Voltage across a parallel resonant load; dc is blocked."""
    spectrum = np.fft.rfft(current)
    n = np.arange(1, len(spectrum))
    impedance = np.zeros(len(spectrum), dtype=complex)
    impedance[1:] = resistance / (1 + 1j * quality * (n - 1/n))
    return np.fft.irfft(spectrum * impedance, samples)


# Fourier components, and efficiency from circuit voltages and powers
largest_error = 0.0
for x in np.radians([30, 60, 90, 120, 150, 180]):
    current = drain_current(x)
    dc, fundamental = sampled_components(current)
    assert abs(current.max() - peak_current) < 1e-7
    assert abs(dc - dc_formula(x)) < 1e-7
    assert abs(fundamental - fundamental_formula(x)) < 1e-7
    largest_error = max(largest_error,
                        abs(sampled_efficiency(x) - efficiency_formula(x)))
    for knee_test in (0.0, knee):
        swing = supply - knee_test
        resistance = swing / fundamental
        quality = 1000.0
        load_voltage = tank_voltage(current, resistance, quality)
        drain_voltage = supply - load_voltage
        input_power = supply * dc
        load_power = np.mean(load_voltage**2) / resistance
        dissipation = np.mean(current * drain_voltage)
        expected = efficiency_formula(x) * (1 - knee_test / supply)
        # Harmonic load power is of order 1/quality squared.
        assert abs(load_power / input_power - expected) < 1e-5
        assert abs(1 - dissipation / input_power - expected) < 1e-5
        assert abs(drain_voltage.min() - knee_test) < 3 * supply / quality
assert largest_error < 1e-6

# Exact special angles and small-angle law from symbolic integration
t, half = sp.symbols("t half", positive=True)
pulse = sp.cos(t) - sp.cos(half)
symbolic_efficiency = (sp.integrate(sp.expand(pulse * sp.cos(t)), (t, -half, half))
                       / sp.integrate(pulse, (t, -half, half)))
assert sp.simplify(symbolic_efficiency.subs(half, sp.pi) - sp.Rational(1, 2)) == 0
assert sp.simplify(symbolic_efficiency.subs(half, sp.pi/2) - sp.pi/4) == 0
small = sp.Rational(1, 1000)
small_value = sp.N(symbolic_efficiency.subs(half, small), 40)
small_coefficient = float((1 - small_value) / small**2)
assert abs(small_coefficient - 0.1) < 1e-6

# Slope and monotonic fall
step = 0.01
for x in (0.5, 1.2, 2.0, 2.8):
    numerical = (sampled_efficiency(x+step) - sampled_efficiency(x-step)) / (2*step)
    derived = (x * np.sin(x) * (np.sin(x)/x - efficiency_formula(x))
               / (np.sin(x) - x*np.cos(x)))
    assert abs(numerical - derived) < 1e-4
scan = np.linspace(0.1, np.pi, 300)
scan_efficiency = np.array([sampled_efficiency(x) for x in scan])
assert np.all(np.diff(scan_efficiency) < 0)
assert np.all(scan_efficiency > np.sin(scan) / scan)

# Angle of greatest fundamental current
best_power_x = brentq(lambda x: np.sin(x)*(2-np.cos(x)) - x, 1.6, 3.0)
search = minimize_scalar(lambda x: -sampled_components(drain_current(x))[1],
                         bounds=(1.6, 3.0), method="bounded",
                         options={"xatol": 1e-7})
assert abs(search.x - best_power_x) < 1e-3
assert abs(fundamental_formula(np.pi) - fundamental_formula(np.pi/2)) < 1e-12

# Half drive amplitude with the bias and load left unchanged
half_drive = {}
for name, x, expected in (("A", np.pi, 0.5**2/2), ("B", np.pi/2, 0.5*np.pi/4)):
    resistance = supply / sampled_components(drain_current(x))[1]
    dc, fundamental = sampled_components(drain_current(x, 0.5))
    half_drive[name] = fundamental**2 * resistance / (2 * supply * dc)
    assert abs(half_drive[name] - expected) < 1e-6

# Third-harmonic voltage allowed in class B
class_b_current = drain_current(np.pi/2)
assert abs(np.mean(class_b_current * np.cos(3*theta))) < 1e-7
third = minimize_scalar(lambda r: np.max(np.cos(theta) - r*np.cos(3*theta)),
                        bounds=(0.0, 0.5), method="bounded",
                        options={"xatol": 1e-8})
assert abs(1/third.fun - 2/np.sqrt(3)) < 1e-6
assert abs(third.x - 1/6) < 1e-3
third_harmonic_efficiency = sampled_efficiency(np.pi/2) / third.fun

# Estimates for effects outside the ideal model
knee_factor = 1 - knee / supply


def power_gain(x):
    gain_a = 10**(gain_class_a_db / 10)
    return (gain_a * fundamental_formula(x) / fundamental_formula(np.pi)
            * (gate_amplitude(np.pi) / gate_amplitude(x))**2)


def added_efficiency(x):
    return efficiency_formula(x) * knee_factor * (1 - 1/power_gain(x))


def hot_current_factor(input_power, output_power):
    """Self-consistent scale of current with bias and load held fixed."""
    def mismatch(scale):
        heat = input_power*scale - output_power*scale**2
        return 1 - current_loss*thermal_resistance*heat - scale
    return brentq(mismatch, 0.0, 1.0)


best_added = minimize_scalar(lambda x: -added_efficiency(x),
                             bounds=(0.9, np.pi), method="bounded")
added_scan = np.linspace(0.9, np.pi, 2000)
assert -best_added.fun >= np.max(added_efficiency(added_scan)) - 1e-6


def soft_efficiency(x):
    overdrive = gate_voltage(x) - threshold
    current = np.logaddexp(0.0, overdrive / turn_on_width)
    return np.mean(current*np.cos(theta)) / np.mean(current) * knee_factor


unit_voltage = tank_voltage(class_b_current, 1.0, load_q)
finite_q_resistance = (supply - knee) / unit_voltage.max()
class_b_dc, class_b_fundamental = sampled_components(class_b_current)
finite_q_efficiency = (class_b_fundamental**2 * finite_q_resistance
                       / (2 * supply * class_b_dc))

print(f"supply {supply:.0f} V, peak current {peak_current:.1f} A, knee {knee:.0f} V")
print(f"gm {transconductance:.2f} S, threshold {threshold:.0f} V, "
      f"frequency {frequency/1e9:.1f} GHz")
print(f"thermal resistance {thermal_resistance:.0f} K/W, "
      f"base {base_temperature:.0f} K")
print(f"current loss {100*current_loss:.1f} %/K, "
      f"class A gain {gain_class_a_db:.0f} dB")
print("Ideal: angle (deg), efficiency (%), power / class A power")
for degrees in (360, 300, 240, 180, 120, 60):
    x = np.radians(degrees/2)
    relative = fundamental_formula(x) / fundamental_formula(np.pi)
    print(f"  {degrees:3d}  {100*efficiency_formula(x):6.2f}  {relative:.4f}")
print(f"largest sampled efficiency error {largest_error:.1e}")
print(f"small-angle coefficient of x^2 in 1-eta: {small_coefficient:.5f}")
print(f"greatest power at angle {np.degrees(2*best_power_x):.1f} deg")

cases = (("A", np.pi), ("AB", best_power_x), ("B", np.pi/2), ("C", np.pi/3))
print("Ideal, zero knee: I0 (A), I1 (A), load (ohm), Pdc (W), Pout (W), eta (%)")
for name, x in cases:
    dc, fundamental = sampled_components(drain_current(x))
    print(f"  {name:2s} {dc:.4f} {fundamental:.4f} {supply/fundamental:.1f} "
          f"{supply*dc:.2f} {supply*fundamental/2:.2f} "
          f"{100*sampled_efficiency(x):.1f}")
print("With knee: load (ohm), Pout (W), eta (%), gain (dB), power-added eff. (%)")
for name, x in cases:
    fundamental = fundamental_formula(x)
    swing = supply - knee
    print(f"  {name:2s} {swing/fundamental:.1f} {swing*fundamental/2:.2f} "
          f"{100*efficiency_formula(x)*knee_factor:.1f} "
          f"{10*np.log10(power_gain(x)):.1f} {100*added_efficiency(x):.1f}")
print("Knee and heating: current factor, channel (K), Pout (W), eta (%)")
for name, x in cases:
    input_power = supply * dc_formula(x)
    output_power = (supply-knee) * fundamental_formula(x) / 2
    factor = hot_current_factor(input_power, output_power)
    channel = base_temperature + (1-factor)/current_loss
    print(f"  {name:2s} {factor:.3f} {channel:.0f} {output_power*factor**2:.2f} "
          f"{100*efficiency_formula(x)*knee_factor*factor:.1f}")
idle_factor = hot_current_factor(supply * dc_formula(np.pi), 0.0)
print(f"class A channel without drive "
      f"{base_temperature + (1-idle_factor)/current_loss:.0f} K")
print("Gate: amplitude (V), bias (V), peak drain-gate voltage (V)")
for name, x in cases:
    gate = gate_voltage(x)
    drain = supply - (supply-knee)*np.cos(theta)
    bias = threshold - gate_amplitude(x)*np.cos(x)
    print(f"  {name:2s} {gate_amplitude(x):.2f} {bias:.2f} {np.max(drain-gate):.1f}")
print(f"rough drain-gate breakdown {breakdown:.0f} V")
print(f"best power-added efficiency {-100*best_added.fun:.1f} % "
      f"at {np.degrees(2*best_added.x):.0f} deg")
print(f"half drive, ideal: A {100*half_drive['A']:.1f} %, "
      f"B {100*half_drive['B']:.1f} %")
print(f"class B with third-harmonic voltage, ideal "
      f"{100*third_harmonic_efficiency:.1f} %")
print("Class B with knee, one further effect at a time:")
print(f"  turn-on width {turn_on_width:.1f} V: {100*soft_efficiency(np.pi/2):.1f} %")
print(f"  load quality factor {load_q:.0f}: {100*finite_q_efficiency:.1f} %")
trapped = efficiency_formula(np.pi/2) * (1 - (knee+knee_increase)/supply)
print(f"  knee raised by {knee_increase:.0f} V: {100*trapped:.1f} %")
matched = efficiency_formula(np.pi/2)*knee_factor*10**(-matching_loss_db/10)
print(f"  matching loss {matching_loss_db:.1f} dB: {100*matched:.1f} %")
capacitive_current = 2*np.pi*frequency*output_capacitance*(supply-knee)
print(f"  capacitance {output_capacitance*1e12:.1f} pF: "
      f"current {capacitive_current:.3f} A to be tuned out")
print("done: every assertion held")
```

Printed output:

```
supply 28 V, peak current 1.0 A, knee 4 V
gm 0.25 S, threshold -3 V, frequency 3.5 GHz
thermal resistance 12 K/W, base 358 K
current loss 0.2 %/K, class A gain 16 dB
Ideal: angle (deg), efficiency (%), power / class A power
  360   50.00  1.0000
  300   55.13  1.0409
  240   66.05  1.0727
  180   78.54  1.0000
  120   89.68  0.7820
   60   97.30  0.4304
largest sampled efficiency error 3.0e-10
small-angle coefficient of x^2 in 1-eta: 0.10000
greatest power at angle 245.1 deg
Ideal, zero knee: I0 (A), I1 (A), load (ohm), Pdc (W), Pout (W), eta (%)
  A  0.5000 0.5000 56.0 14.00 7.00 50.0
  AB 0.4127 0.5365 52.2 11.55 7.51 65.0
  B  0.3183 0.5000 56.0 8.91 7.00 78.5
  C  0.2180 0.3910 71.6 6.10 5.47 89.7
With knee: load (ohm), Pout (W), eta (%), gain (dB), power-added eff. (%)
  A  48.0 6.00 42.9 16.0 41.8
  AB 44.7 6.44 55.7 14.0 53.5
  B  48.0 6.00 67.3 10.0 60.6
  C  61.4 4.69 76.9 2.9 37.4
Knee and heating: current factor, channel (K), Pout (W), eta (%)
  A  0.821 448 4.05 35.2
  AB 0.876 420 4.94 48.8
  B  0.925 395 5.14 62.3
  C  0.963 376 4.35 74.1
class A channel without drive 484 K
Gate: amplitude (V), bias (V), peak drain-gate voltage (V)
  A  2.00 -1.00 55.0
  AB 2.60 -1.60 56.2
  B  4.00 -3.00 59.0
  C  8.00 -7.00 67.0
rough drain-gate breakdown 150 V
best power-added efficiency 60.6 % at 176 deg
half drive, ideal: A 12.5 %, B 39.3 %
class B with third-harmonic voltage, ideal 90.7 %
Class B with knee, one further effect at a time:
  turn-on width 0.2 V: 67.0 %
  load quality factor 5: 66.5 %
  knee raised by 2 V: 61.7 %
  matching loss 0.3 dB: 62.8 %
  capacitance 0.3 pF: current 0.158 A to be tuned out
done: every assertion held
```
